# Diagonalisation cost when a slab's lateral dimensions are doubled: test program

```python
# RESULT UNDER TEST: doubling both lateral sides of a fixed-thickness slab
# multiplies the atom count N and matrix order n by 4, and the cost of one
# dense diagonalisation at one k-point by a factor that tends to 4**3 = 64.
# Symbols: a = cubic lattice constant, m = lateral repeats, layers = number of
# O-Hf-O layers, n = matrix order, k = crystal momentum, E = kinetic cutoff.
# Example: unrelaxed cubic HfO2 (111) slab, 3x3 and 6x6 lateral cells.
import math
import time
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigvalsh
from pyscf import gto

# ---------- slab cut from the crystal, atoms counted one by one ----------
a = 0.51            # nm, rough value
layers = 4
m_small, m_large = 3, 6
u1 = a / 2 * np.array([1.0, -1.0, 0.0])
u2 = a / 2 * np.array([0.0, 1.0, -1.0])
spacing = a / math.sqrt(3)
normal = np.ones(3) / math.sqrt(3)


def cut_slab(m):
    """Positions (nm) and species (1 = Hf, 0 = O) inside an m x m slab cell."""
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    motif = np.vstack([fcc, fcc + 0.25, fcc + 0.75])
    kind = np.array([1] * 4 + [0] * 8)
    r = np.arange(-8, 9)
    cells = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
    points = a * (cells[:, None, :] + motif[None, :, :]).reshape(-1, 3)
    kinds = np.tile(kind, len(cells))
    frac = points @ np.linalg.inv(np.array([u1, u2, spacing * normal]))
    f = frac + np.array([1e-6, 1e-6, 0.5])
    inside = np.all((f >= 0) & (f < np.array([m, m, layers])), axis=1)
    return points[inside], kinds[inside]


pos_s, kind_s = cut_slab(m_small)
pos_l, kind_l = cut_slab(m_large)
N_s, N_l = len(pos_s), len(pos_l)
assert N_l == 4 * N_s
assert np.sum(kind_s == 0) == 2 * np.sum(kind_s == 1)

# ---------- localized basis: functions per atom from the basis library ----------
mol = gto.M(atom='Hf 0 0 0; O 0 0 3; Cl 0 0 6', basis='def2-svp',
            ecp={'Hf': 'def2-svp'}, spin=1, verbose=0)
slices = mol.aoslice_by_atom()
f_Hf, f_O, f_Cl = [int(s[3] - s[2]) for s in slices]


def matrix_order(kinds):
    return int(sum(f_Hf if q == 1 else f_O for q in kinds))


n_s, n_l = matrix_order(kind_s), matrix_order(kind_l)
assert n_l == 4 * n_s

# ---------- plane waves: reciprocal vectors counted below a cutoff ----------
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
hartree_eV = const.physical_constants['Hartree energy in eV'][0]
cutoff_eV, vacuum = 400.0, 1.5
height = layers * spacing + vacuum


def plane_waves(m):
    cell = np.array([m * u1, m * u2, height * normal]) / bohr_nm
    recip = 2 * math.pi * np.linalg.inv(cell).T
    gmax = math.sqrt(2 * cutoff_eV / hartree_eV)
    top = [int(gmax * np.linalg.norm(v) / (2 * math.pi)) + 1 for v in cell]
    grids = np.meshgrid(*[np.arange(-t, t + 1) for t in top])
    g = np.array(grids).reshape(3, -1).T @ recip
    count = int(np.sum(np.sum(g * g, axis=1) <= gmax**2))
    volume = abs(np.linalg.det(cell))
    return count, volume * gmax**3 / (6 * math.pi**2)


pw_s, pw_s_formula = plane_waves(m_small)
pw_l, pw_l_formula = plane_waves(m_large)
# a finite reciprocal grid leaves a small error at the surface of the sphere
assert abs(pw_s / pw_s_formula - 1) < 0.02
assert abs(pw_l / pw_l_formula - 1) < 0.02
assert abs(pw_l / pw_s - 4) < 0.08


# ---------- diagonalisation run on numbers that count their operations ----------
class Num:
    __slots__ = ('x',)
    ops = 0

    def __init__(self, x):
        self.x = float(x)

    def __add__(self, other):
        Num.ops += 1
        return Num(self.x + other.x)

    def __sub__(self, other):
        Num.ops += 1
        return Num(self.x - other.x)

    def __mul__(self, other):
        Num.ops += 1
        return Num(self.x * other.x)

    def __truediv__(self, other):
        Num.ops += 1
        return Num(self.x / other.x)


wrap = np.frompyfunc(Num, 1, 1)
unwrap = np.frompyfunc(lambda q: q.x, 1, 1)


def counted_diagonalisation(n):
    """Operations for Householder reduction and for eigenvector return."""
    rng = np.random.default_rng(n)
    original = rng.normal(size=(n, n))
    original = original + original.T
    A = wrap(original)
    off, reflectors = [], []
    Num.ops = 0
    for k in range(n - 2):
        v = A[k + 1:, k].copy()
        norm = math.sqrt((v * v).sum().x)
        alpha = Num(norm if v[0].x < 0 else -norm)
        v[0] = v[0] - alpha
        beta = Num(2) / (v * v).sum()
        S = A[k + 1:, k + 1:]
        p = (S * v).sum(axis=1) * beta
        w = p - v * ((p * v).sum() * beta * Num(0.5))
        for i in range(len(v)):      # symmetric: only one triangle is computed
            row = S[i, :i + 1] - (w[:i + 1] * v[i] + v[:i + 1] * w[i])
            S[i, :i + 1] = row
            S[:i + 1, i] = row
        off.append(alpha.x)
        reflectors.append((k, v, beta))
    reduction = Num.ops
    off.append(A[n - 1, n - 2].x)
    diag = np.array([A[i, i].x for i in range(n)])
    values, vectors = eigh_tridiagonal(diag, np.array(off))
    Z = wrap(vectors)
    Num.ops = 0
    for k, v, beta in reversed(reflectors):
        block = Z[k + 1:]
        coef = (block * v[:, None]).sum(axis=0) * beta
        Z[k + 1:] = block - v[:, None] * coef[None, :]
    back = Num.ops
    Zf = unwrap(Z).astype(float)
    assert np.allclose(original @ Zf, Zf * values, atol=1e-9)
    assert np.allclose(Zf.T @ Zf, np.eye(n), atol=1e-10)
    return reduction, back


sizes = [6, 12, 18, 24]
counts = np.array([counted_diagonalisation(n) for n in sizes], dtype=float)
count_96 = np.array(counted_diagonalisation(96), dtype=float)
poly = np.linalg.solve(np.vander(np.array(sizes, float), 4), counts)


def operations(n):
    return np.array([n**3, n**2, n, 1], dtype=float) @ poly


# cubic law found at n <= 24 must predict the separate run at n = 96
assert np.all(np.abs(operations(96) - count_96) < 0.5)
assert abs(poly[0, 0] - 4 / 3) < 1e-7
assert abs(poly[0, 1] - 2) < 1e-7
total = counts.sum(axis=1)
ratio_6_24 = total[3] / total[0]
ratio_24_96 = count_96.sum() / total[3]
assert abs(ratio_24_96 - 64) < abs(ratio_6_24 - 64)
ops_s, ops_l = operations(n_s).sum(), operations(n_l).sum()
ratio_example = ops_l / ops_s
assert abs(ratio_example - 64) < 0.1


# ---------- folding: one k-point of the large cell = four of the small ----------
def model_spectrum(pos, kinds, m, s1, s2):
    """One orbital per atom; s1, s2 = +1 or -1 are the Bloch phases per cell."""
    H = np.diag(np.where(kinds == 1, 3.0, -3.0))
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            shift = m * (i * u1 + j * u2)
            d = np.linalg.norm(pos[:, None] - pos[None, :] - shift, axis=2)
            near = (d > 1e-6) & (d < 0.45)
            H += s1**abs(i) * s2**abs(j) * np.where(near, -2 * np.exp(-d / 0.1), 0)
    assert np.allclose(H, H.T)
    return np.linalg.eigvalsh(H)


phases = [(1, 1), (-1, 1), (1, -1), (-1, -1)]
spectra = [model_spectrum(pos_s, kind_s, m_small, *p) for p in phases]
gamma_l = model_spectrum(pos_l, kind_l, m_large, 1, 1)
fold_error = np.max(np.abs(np.sort(np.concatenate(spectra)) - gamma_l))
assert fold_error < 1e-9
edge_error = max(np.max(np.abs(spectra[1] - s)) for s in spectra[2:])
assert edge_error < 1e-9                       # threefold axis
assert np.max(np.abs(spectra[0] - spectra[1])) > 1e-3   # these two do differ
distinct = 1
for i in range(1, 4):
    if all(np.max(np.abs(spectra[i] - spectra[j])) > 1e-6 for j in range(i)):
        distinct += 1
occ_s, occ_l = int(np.sum(kind_s == 0)), int(np.sum(kind_l == 0))
band_s = 2 * spectra[0][:occ_s].sum() / np.sum(kind_s == 1)
band_l = 2 * gamma_l[:occ_l].sum() / np.sum(kind_l == 1)

# ---------- effects left out of the factor 64, for the same slab ----------
n_ads = f_Hf + 4 * f_Cl
ratio_ads = operations(n_l + n_ads).sum() / operations(n_s + n_ads).sum()
share = 0.5
ratio_mixed = share * ratio_example + (1 - share) * N_l / N_s
speed = 20e9


def best_time(n):
    M = np.random.default_rng(1).normal(size=(n, n))
    M = M + M.T
    best = float('inf')
    for _ in range(2):
        start = time.perf_counter()
        eigvalsh(M)
        best = min(best, time.perf_counter() - start)
    return best


t_400, t_1600 = best_time(400), best_time(1600)
side_s, side_l = m_small * np.linalg.norm(u1), m_large * np.linalg.norm(u1)
area_s = np.linalg.norm(np.cross(m_small * u1, m_small * u2))
area_l = np.linalg.norm(np.cross(m_large * u1, m_large * u2))

print(f"cubic lattice constant (rough input): {a:.2f} nm")
print(f"O-Hf-O layers: {layers}, thickness {layers * spacing:.2f} nm")
print(f"lateral side = image distance, small, large: {side_s:.2f}, {side_l:.2f} nm")
print(f"cell area, small and large: {area_s:.2f}, {area_l:.2f} nm^2")
print(f"atoms, small and large: {N_s}, {N_l}; ratio {N_l / N_s:.0f}")
print(f"Hf atoms, small and large: {np.sum(kind_s)}, {np.sum(kind_l)}")
print(f"def2-SVP functions per atom Hf, O, Cl: {f_Hf}, {f_O}, {f_Cl}")
print(f"matrix order n, small and large: {n_s}, {n_l}")
print(f"plane-wave cutoff {cutoff_eV:.0f} eV, vacuum {vacuum:.1f} nm")
print(f"plane waves counted: {pw_s}, {pw_l}; ratio {pw_l / pw_s:.3f}")
print(f"plane waves by volume formula: {pw_s_formula:.0f}, {pw_l_formula:.0f}")
print(f"n^3 coefficient, reduction: {poly[0, 0]:.4f}")
print(f"n^3 coefficient, eigenvector return: {poly[0, 1]:.4f}")
print(f"counted operations n=6, 24, 96: {total[0]:.0f}, {total[3]:.0f}, "
      f"{count_96.sum():.0f}")
print(f"cost ratio n=6 to 24: {ratio_6_24:.2f}")
print(f"cost ratio n=24 to 96: {ratio_24_96:.2f}")
print(f"operations for slab, small and large: {ops_s:.3e}, {ops_l:.3e}")
print(f"cost ratio for slab: {ratio_example:.4f}")
print(f"assumed sustained speed: {speed / 1e9:.0f} Gflop/s")
print(f"time at that speed: {ops_s / speed:.2f} s, {ops_l / speed:.1f} s")
print(f"one real matrix, 8 bytes per entry: {8 * n_s**2 / 1e6:.1f} MB, "
      f"{8 * n_l**2 / 1e6:.1f} MB; ratio {n_l**2 / n_s**2:.0f}")
print(f"folding: largest level mismatch {fold_error:.1e} eV")
print(f"three zone-edge points: largest mismatch {edge_error:.1e} eV")
print(f"distinct k-points among the four: {distinct}")
print(f"cost ratio, equal sampling, no symmetry: {ratio_example / 4:.2f}")
print(f"cost ratio, equal sampling, symmetry: {ratio_example / distinct:.2f}")
print(f"model band energy per HfO2, Gamma only, small: {band_s:.5f} eV")
print(f"model band energy per HfO2, Gamma only, large: {band_l:.5f} eV")
print(f"functions of one HfCl4 adsorbate: {n_ads}")
print(f"cost ratio with one HfCl4 in both cells: {ratio_ads:.2f}")
print(f"run-time ratio, cubic share {share:.1f}, rest linear: {ratio_mixed:.2f}")
print(f"measured eigenvalue-only times n=400, 1600: {t_400:.4f}, {t_1600:.4f} s")
print(f"measured time ratio (machine dependent): {t_1600 / t_400:.1f}")
print("no test failed")
```

It prints:

```
cubic lattice constant (rough input): 0.51 nm
O-Hf-O layers: 4, thickness 1.18 nm
lateral side = image distance, small, large: 1.08, 2.16 nm
cell area, small and large: 1.01, 4.05 nm^2
atoms, small and large: 108, 432; ratio 4
Hf atoms, small and large: 36, 144
def2-SVP functions per atom Hf, O, Cl: 32, 14, 18
matrix order n, small and large: 2160, 8640
plane-wave cutoff 400 eV, vacuum 1.5 nm
plane waves counted: 49305, 197157; ratio 3.999
plane waves by volume formula: 49308, 197231
n^3 coefficient, reduction: 1.3333
n^3 coefficient, eigenvector return: 2.0000
counted operations n=6, 24, 96: 696, 46464, 2957616
cost ratio n=6 to 24: 66.76
cost ratio n=24 to 96: 63.65
operations for slab, small and large: 3.360e+10, 2.150e+12
cost ratio for slab: 63.9934
assumed sustained speed: 20 Gflop/s
time at that speed: 1.68 s, 107.5 s
one real matrix, 8 bytes per entry: 37.3 MB, 597.2 MB; ratio 16
folding: largest level mismatch 4.0e-14 eV
three zone-edge points: largest mismatch 1.5e-14 eV
distinct k-points among the four: 2
cost ratio, equal sampling, no symmetry: 16.00
cost ratio, equal sampling, symmetry: 32.00
model band energy per HfO2, Gamma only, small: -12.11304 eV
model band energy per HfO2, Gamma only, large: -12.11304 eV
functions of one HfCl4 adsorbate: 104
cost ratio with one HfCl4 in both cells: 57.60
run-time ratio, cubic share 0.5, rest linear: 34.00
measured eigenvalue-only times n=400, 1600: 0.0100, 0.4337 s
measured time ratio (machine dependent): 43.4
no test failed
```
